# The vacancy zero mode in graphene: is it a bound state?: verification in Python

```python
"""Zero mode of a single vacancy in nearest-neighbour graphene.

Result under test: with one A site removed, the zero-energy solution that
tends to zero at infinity lives on B sites only and behaves as
    b(r) = a/(pi r) sin(K.r + phi) - a^2/(sqrt(3) pi r^2) cos(K.r + 4 phi) + ...
so that the sum of b^2 inside radius R grows as 2/(sqrt(3) pi) ln(R/a).

Symbols: a lattice constant; (n, m) cell labels; r, phi polar coordinates of a
B site about the vacancy; K = (4 pi/(3a), 0); t, t2 first- and second-neighbour
hopping; b is scaled so that its three values next to the vacancy add up to 1.
Lengths inside the program are in units of a unless a name ends in _nm.
"""
import numpy as np
import scipy.sparse as sp
import sympy
from scipy.sparse.linalg import eigsh
from scipy.constants import k as boltzmann, e as charge

a_nm, t, t2 = 0.246, 2.7, 0.1          # nm, eV, eV; a, t rough graphene values, t2 a test value
                                       # (hops are -t, -t2; carbon pi bands suggest t2 < 0,
                                       # which moves the mode up instead of down)
t_rebond, U = 0.5, 4.0                 # rough sizes of neglected terms (eV)
temperature = 300.0                    # K

nodes, weights = np.polynomial.legendre.leggauss(800)


def mode_infinite(n, m):
    """Infinite-sheet amplitude from the single remaining angular integral."""
    n, m = np.atleast_1d(n)[:, None], np.atleast_1d(m)[:, None]
    s = m + 1
    low = np.where(s > 0, 0.0, 2 * np.pi / 3)
    high = np.where(s > 0, 2 * np.pi / 3, np.pi)
    theta = (low + high) / 2 + (high - low) / 2 * nodes
    values = np.cos((n + s / 2) * theta) * (2 * np.cos(theta / 2)) ** (-1.0 * s)
    sign = np.where(s > 0, 1, -1) * (1 - 2 * (m % 2))
    return (sign * (high - low) / (2 * np.pi) * weights * values).sum(axis=1)


def mode_torus(L):
    """Amplitude on an L x L periodic sheet by the explicit momentum sum."""
    phase = np.exp(-2j * np.pi * np.arange(L) / L)
    return np.fft.ifft2(1 / (1 + phase[:, None] + phase[None, :])).real


def polar(n, m):
    x, y = (n - m) / 2, np.sqrt(3) / 2 * (n + m) + 1 / np.sqrt(3)
    return np.hypot(x, y), np.arctan2(y, x)


def leading(n, m):
    r, phi = polar(n, m)
    return np.sin(2 * np.pi * (n - m) / 3 + phi) / (np.pi * r)


def second(n, m):
    r, phi = polar(n, m)
    return -np.cos(2 * np.pi * (n - m) / 3 + 4 * phi) / (np.sqrt(3) * np.pi * r**2)


def shifts(L):
    p = sp.csr_matrix((np.ones(L), (np.arange(L), (np.arange(L) - 1) % L)), (L, L))
    one = sp.identity(L, format="csr")
    return sp.kron(p, one, format="csr"), sp.kron(one, p, format="csr")


def vacancy_bonds(L):
    """Rows: remaining A sites; columns: B sites; the A site of cell 0 is gone."""
    s1, s2 = shifts(L)
    return (sp.identity(L * L, format="csr") + s1 + s2).tocsr()[1:]


def hamiltonian(bonds):
    return sp.bmat([[None, -t * bonds], [-t * bonds.T, None]], format="csc")


# Algebraic identity behind the averaging (uniqueness) argument
x, y = sympy.symbols("x y")
quotient, remainder = sympy.div(1 + x**3 + y**3 - 3 * x * y, 1 + x + y, x, y)
assert remainder == 0
assert sympy.expand(quotient - (1 + x**2 + y**2 - x - y - x * y)) == 0

# The integral solves the lattice equation with a source only at the vacancy
gn, gm = [g.ravel() for g in np.meshgrid(np.arange(-15, 16), np.arange(-15, 16), indexing="ij")]
residual = mode_infinite(gn, gm) + mode_infinite(gn - 1, gm) + mode_infinite(gn, gm - 1)
residual -= (gn == 0) & (gm == 0)
assert np.abs(residual).max() < 1e-11

# ... and agrees with the two-dimensional momentum sum on a large sheet
L_big = 2048
big = mode_torus(L_big)
sum_difference = np.abs(big[gn % L_big, gm % L_big] - mode_infinite(gn, gm)).max()
assert sum_difference < 1e-6

# Number of zero modes on each sublattice of small periodic sheets
null_counts = {}
for L in (12, 20):
    rank = np.linalg.matrix_rank(vacancy_bonds(L).toarray(), tol=1e-9)
    null_counts[L] = (L * L - 1 - rank, L * L - rank)
assert null_counts[20] == (0, 1)
assert null_counts[12] == (1, 2)

# Direct diagonalization: zero energy, no A weight, shape of the infinite mode
L = 20
energies, vectors = np.linalg.eigh(hamiltonian(vacancy_bonds(L)).toarray())
zero = np.argmin(np.abs(energies))
assert np.sum(np.abs(energies) < 1e-9) == 1
weight_A = np.sum(vectors[: L * L - 1, zero] ** 2)
assert weight_A < 1e-18
diagonalized = vectors[L * L - 1:, zero].reshape(L, L)
diagonalized = diagonalized / (diagonalized[0, 0] + diagonalized[-1, 0] + diagonalized[0, -1])
near = (np.abs(gn) <= 2) & (np.abs(gm) <= 2)
shape_difference = np.abs(diagonalized[gn[near] % L, gm[near] % L]
                          - mode_infinite(gn[near], gm[near])).max()
assert shape_difference < 1e-2

# Asymptotic law on full rings of sites, all directions
wn, wm = [g.ravel() for g in np.meshgrid(np.arange(-200, 201), np.arange(-200, 201), indexing="ij")]
ring_results = []
for radius in (20, 160):
    ring = np.abs(polar(wn, wm)[0] - radius) < 0.5
    n, m = wn[ring], wm[ring]
    r = polar(n, m)[0]
    error1 = mode_infinite(n, m) - leading(n, m)
    error2 = error1 - second(n, m)
    ring_results.append((radius, np.max(r**2 * np.abs(error1)), np.max(r**3 * np.abs(error2))))
    assert 0.15 < ring_results[-1][1] < 0.22
    assert ring_results[-1][2] < 0.5

# Logarithmic growth of the norm, from explicit sums over discs
cells = np.arange(-200, 201)
r_window = polar(wn, wm)[0]


def disc_norm(table, R_nm):
    size = table.shape[0]
    window = table[np.ix_(cells % size, cells % size)].ravel()
    return np.sum(window[r_window < R_nm / a_nm] ** 2)


radii_nm = (2.5, 10.0, 40.0)
norms = [disc_norm(big, R) for R in radii_nm]
mesh_shift = norms[-1] - disc_norm(mode_torus(1024), radii_nm[-1])
assert abs(mesh_shift) < 1e-3
slope = 2 / (np.sqrt(3) * np.pi)
measured_slope = (norms[2] - norms[1]) / np.log(radii_nm[2] / radii_nm[1])
assert abs(measured_slope - slope) < 4e-3
constant = norms[2] - slope * np.log(radii_nm[2] / a_nm)

# Periodic sheet of about 10 nm with one vacancy: gap and neglected effects
L = 41
N = L * L
H0 = hamiltonian(vacancy_bonds(L))
b_sheet = mode_torus(L).ravel()
S_sheet = np.sum(b_sheet**2)
psi = np.concatenate([np.zeros(N - 1), b_sheet / np.sqrt(S_sheet)])
assert np.abs(H0 @ psi).max() < 1e-10
start = np.random.default_rng(1).normal(size=2 * N - 1)


def tracked_level(V, guess):
    """Energy of the level with the largest overlap with the zero mode."""
    w, v = eigsh((H0 + V).tocsc(), k=12, sigma=guess, v0=start)
    overlap = (v.T @ psi) ** 2
    best = np.argmax(overlap)
    return w[best], overlap[best]


angles = np.exp(-2j * np.pi * np.arange(L) / L)
gap = t * np.abs(1 + angles[:, None] + angles[None, :]).min()
levels = np.sort(np.abs(eigsh(H0, k=8, sigma=0.01, v0=start, return_eigenvectors=False)))
assert levels[0] < 1e-9 and abs(levels[1] - gap) < 1e-7

s1, s2 = shifts(L)
ring_hops = s1 + s1.T + s2 + s2.T + s1 @ s2.T + s1.T @ s2
block = (-t2 * (ring_hops + 3 * sp.identity(N))).tocsr()   # zero at the Dirac point
V_second = sp.block_diag([block[1:, 1:], block], format="csc")
i, j = N - 1, N - 1 + (L - 1) * L                          # two sites beside the vacancy
V_rebond = sp.csc_matrix(([-t_rebond] * 2, ([i, j], [j, i])), (2 * N - 1, 2 * N - 1))
first_order = {"second": -t2 / S_sheet, "rebond": -2 * t_rebond / (9 * S_sheet)}
full = {}
for name, V in (("second", V_second), ("rebond", V_rebond)):
    expected = first_order[name]
    weak = tracked_level(0.01 * V, 0.011 * expected)[0]
    assert abs(weak / (0.01 * expected) - 1) < 0.01
    full[name] = tracked_level(V, 1.1 * expected)
    assert -gap < full[name][0] < 0
spin_splitting = U * np.sum(psi**4)
thermal = boltzmann * temperature / charge

print(f"lattice constant a = {a_nm} nm, hopping t = {t} eV (rough inputs)")
print(f"amplitude on each site next to the vacancy = {mode_infinite(0, 0)[0]:.6f}")
print(f"largest residual of lattice equation = {np.abs(residual).max():.1e}")
print(f"integral versus momentum sum, largest difference = {sum_difference:.1e}")
for size, (on_A, on_B) in null_counts.items():
    print(f"torus {size} x {size} cells: zero modes on A = {on_A}, on B = {on_B}")
print(f"torus 20 x 20: A weight of zero mode = {weight_A:.1e}")
print(f"torus 20 x 20: largest near-site difference from infinite mode = {shape_difference:.1e}")
print("along +y (cells n = m): r in nm, amplitude, leading law, two-term law")
for n in (1, 5, 20, 80):
    r_nm = polar(n, n)[0] * a_nm
    one_term, two_terms = leading(n, n), leading(n, n) + second(n, n)
    print(f"  n = {n}: {r_nm:.3f} nm, {mode_infinite(n, n)[0]:.6f}, {one_term:.6f}, {two_terms:.6f}")
for radius, e1, e2 in ring_results:
    print(f"ring r = {radius} a: max (r/a)^2 |error, 1 term| = {e1:.4f}")
    print(f"ring r = {radius} a: max (r/a)^3 |error, 2 terms| = {e2:.4f}")
print(f"predicted (r/a)^2 error coefficient 1/(sqrt(3) pi) = {1 / (np.sqrt(3) * np.pi):.4f}")
for R, S in zip(radii_nm, norms):
    print(f"disc R = {R} nm: norm sum S = {S:.4f}, share on 3 nearest sites = {1 / (3 * S):.4f}")
print(f"mesh test, S(40 nm) with 2048 minus 1024 points per side = {mesh_shift:.1e}")
print(f"slope of S against ln R, 10 to 40 nm = {measured_slope:.4f}")
print(f"predicted slope 2/(sqrt(3) pi) = {slope:.4f}")
print(f"constant in S = slope ln(R/a) + constant: {constant:.4f}")
for label, R_nm in (("1 um", 1e3), ("1 cm", 1e7)):
    S = slope * np.log(R_nm / a_nm) + constant
    print(f"extrapolated to R = {label}: S = {S:.3f}, share on 3 nearest = {1 / (3 * S):.4f}")
print(f"periodic sheet: {L} x {L} cells, side = {L * a_nm:.2f} nm")
print(f"periodic sheet: norm sum S = {S_sheet:.4f}, share on 3 nearest = {1 / (3 * S_sheet):.4f}")
print(f"periodic sheet: gap from zero mode to next level = {1e3 * gap:.1f} meV")
print(f"inputs: second-neighbour hopping {t2} eV, rebonding hop {t_rebond} eV, repulsion U {U} eV")
for name, label in (("second", "second-neighbour hopping"), ("rebond", "rebonding")):
    print(f"{label}: first-order shift = {1e3 * first_order[name]:.1f} meV")
    print(f"{label}: full shift = {1e3 * full[name][0]:.1f} meV, overlap = {full[name][1]:.3f}")
print(f"on-site repulsion: first-order spin splitting (not self-consistent) = {1e3 * spin_splitting:.1f} meV")
print(f"thermal energy at {temperature:.0f} K = {1e3 * thermal:.1f} meV")
print("all assertions hold")
```

Printed output:

```
lattice constant a = 0.246 nm, hopping t = 2.7 eV (rough inputs)
amplitude on each site next to the vacancy = 0.333333
largest residual of lattice equation = 5.3e-15
integral versus momentum sum, largest difference = 1.2e-07
torus 12 x 12 cells: zero modes on A = 1, on B = 2
torus 20 x 20 cells: zero modes on A = 0, on B = 1
torus 20 x 20: A weight of zero mode = 1.3e-30
torus 20 x 20: largest near-site difference from infinite mode = 2.9e-03
along +y (cells n = m): r in nm, amplitude, leading law, two-term law
  n = 1: 0.568 nm, 0.115338, 0.137832, 0.103374
  n = 5: 2.272 nm, 0.032609, 0.034458, 0.032304
  n = 20: 8.664 nm, 0.008897, 0.009038, 0.008890
  n = 80: 34.229 nm, 0.002278, 0.002288, 0.002278
ring r = 20 a: max (r/a)^2 |error, 1 term| = 0.2029
ring r = 20 a: max (r/a)^3 |error, 2 terms| = 0.3864
ring r = 160 a: max (r/a)^2 |error, 1 term| = 0.1857
ring r = 160 a: max (r/a)^3 |error, 2 terms| = 0.3243
predicted (r/a)^2 error coefficient 1/(sqrt(3) pi) = 0.1838
disc R = 2.5 nm: norm sum S = 1.2673, share on 3 nearest sites = 0.2630
disc R = 10.0 nm: norm sum S = 1.7760, share on 3 nearest sites = 0.1877
disc R = 40.0 nm: norm sum S = 2.2854, share on 3 nearest sites = 0.1459
mesh test, S(40 nm) with 2048 minus 1024 points per side = 6.8e-06
slope of S against ln R, 10 to 40 nm = 0.3675
predicted slope 2/(sqrt(3) pi) = 0.3676
constant in S = slope ln(R/a) + constant: 0.4141
extrapolated to R = 1 um: S = 3.469, share on 3 nearest = 0.0961
extrapolated to R = 1 cm: S = 6.854, share on 3 nearest = 0.0486
periodic sheet: 41 x 41 cells, side = 10.09 nm
periodic sheet: norm sum S = 1.5803, share on 3 nearest = 0.2109
periodic sheet: gap from zero mode to next level = 235.3 meV
inputs: second-neighbour hopping 0.1 eV, rebonding hop 0.5 eV, repulsion U 4.0 eV
second-neighbour hopping: first-order shift = -63.3 meV
second-neighbour hopping: full shift = -62.0 meV, overlap = 0.975
rebonding: first-order shift = -70.3 meV
rebonding: full shift = -68.1 meV, overlap = 0.966
on-site repulsion: first-order spin splitting (not self-consistent) = 95.9 meV
thermal energy at 300 K = 25.9 meV
all assertions hold
```
